# Why Fermi-Dirac and Gaussian Smearing Converge Differently in a One-Dimensional Metal: a program that tests the result

```python
# RESULT UNDER TEST: k-point errors of a smeared one-dimensional metal.
# N k-points on a chain of spacing a correspond to a ring of length L = N a.
# For a linear band, the leading term of the free-energy error is that of the
# step occupation times the Fourier transform of the smearing kernel at
# s = L/(hbar v):
#   Fermi-Dirac: pi kT s / sinh(pi kT s)   (poles of f at mu + i pi kT (2n+1))
#   Gaussian:    exp(-sigma^2 s^2 / 4)     (f entire; a saddle sets the decay)
# Band: eps(k) = -2 t cos(k a). Half filling has mu = 0 and hbar v = 2 t a.
# w(x) is the grand potential per state, with dw/dx = f(x), x = eps - mu.
# Energies in eV, lengths in nm; k is handled in units of 1/a.
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

mp.mp.dps = 40
t, a, kT = 1.5, 0.25, 0.1
hv = 2 * t * a
sigma = np.pi * kT * np.sqrt(2 / 3)      # same variance as Fermi-Dirac
kB = const.k / const.e
speed = hv * 1e-9 * const.e / const.hbar


def w_fd(x):
    return -kT * mp.log(1 + mp.exp(-x / kT))


def f_fd(x):
    return 1 / (1 + mp.exp(x / kT))


def w_gauss(width):
    def w(x):
        u = x / width
        return width * (u * mp.erfc(u) / 2 - mp.exp(-u * u) / (2 * mp.sqrt(mp.pi)))
    return w


def grid_mean(func, n, mu=0.0, shift=0.0):
    total = mp.mpf(0)
    for j in range(n):
        total += func(-2 * t * mp.cos(shift + 2 * mp.pi * j / n) - mu)
    return total / n


def kernel_fd(s):
    return np.pi * kT * s / np.sinh(np.pi * kT * s)


def kernel_gauss(s, width):
    return np.exp(-(width * s) ** 2 / 4)


def step_error(n):
    """Leading error per atom, both spins, half filling, n a multiple of 4."""
    return 4 * a * hv / (np.pi * (n * a) ** 2)


def saddle(n, width):
    """Saddle energy, exponent and fluctuation factor at half filling."""
    y = np.sqrt((-4 * t**2 + np.sqrt(16 * t**4 + width**4 * n**2)) / 2)
    exponent = y**2 / width**2 - n * np.arcsinh(y / (2 * t))
    curvature = 2 / width**2 + n * y / (4 * t**2 + y**2) ** 1.5
    return y, exponent, np.sqrt(2 / (width**2 * curvature))


# --- Fourier transforms of the two kernels, by quadrature
for s in (2.0, 8.0, 15.0):
    num_fd = 2 * quad(lambda x: np.cos(s * x) / (4 * kT * np.cosh(x / (2 * kT)) ** 2),
                      0, 4, limit=400, epsabs=1e-13)[0]
    num_g = 2 * quad(lambda x: np.cos(s * x) * np.exp(-(x / sigma) ** 2)
                     / (sigma * np.sqrt(np.pi)), 0, 4, limit=400, epsabs=1e-13)[0]
    assert abs(num_fd - kernel_fd(s)) < 1e-10
    assert abs(num_g - kernel_gauss(s, sigma)) < 1e-10

# --- Exact pole sum against a shifted grid at general filling
mu_test, shift_test, n_test = -0.7, 0.1, 16
direct = (grid_mean(w_fd, n_test, mu_test, shift_test)
          - grid_mean(w_fd, 600, mu_test))
poles = [mp.acos(-mp.mpc(mu_test, (2 * n + 1) * np.pi * kT) / (2 * t))
         for n in range(400)]
assert all(q.imag > 0 for q in poles)
from_poles = mp.mpf(0)
for m in range(1, 31):
    length = m * n_test
    coefficient = 2 * kT / length * sum(mp.exp(1j * q * length).real for q in poles)
    from_poles += 2 * coefficient * mp.cos(length * shift_test)
assert abs(direct / from_poles - 1) < 1e-10

# --- Cause of the exponential: take the nearest pole pair out of f.
# The pole position needs full working precision: a double-precision value
# would leave a remnant of the slow decay under the fast one.
omega0 = mp.pi * kT


def f_without_first_pole(x):
    return f_fd(x) + 2 * kT * x / (x * x + omega0**2)


def fourier_values(func, orders, points):
    angles = [2 * mp.pi * j / points for j in range(points)]
    values = [func(-2 * t * mp.cos(k)) for k in angles]
    cosines = [mp.cos(k) for k in angles]
    return [sum(v * cosines[(j * n) % points] for j, v in enumerate(values)) / points
            for n in orders]


rates = []
for func in (f_fd, f_without_first_pole):
    c1, c2 = fourier_values(func, (101, 121), 600)
    rates.append(float(mp.log(abs(c1 / c2)) / 20))
pole_rates = [float(mp.asinh(omega0 / (2 * t))), float(mp.asinh(3 * omega0 / (2 * t)))]
assert np.allclose(rates, pole_rates, rtol=1e-6)

# --- Gaussian smearing far out: saddle formula for the density coefficient
mp.mp.dps = 130
orders = (101, 201, 401)
far = fourier_values(lambda x: mp.erfc(x / sigma) / 2, orders, 1000)
far_rows = []
for n, value in zip(orders, far):
    y, exponent, fluct = saddle(n, sigma)
    predicted = np.exp(exponent) * fluct / (np.pi * n)
    assert abs(float(abs(value)) / predicted - 1) < 5e-3
    far_rows.append((n, float(mp.log(abs(value) * mp.pi * n)), exponent,
                     -(sigma * n * a / (2 * hv)) ** 2))
mp.mp.dps = 40
assert far_rows[-1][1] > 0.8 * far_rows[-1][3]     # slower than the Gaussian law
slopes = [(far_rows[i][1] - far_rows[i + 1][1]) / (orders[i + 1] - orders[i])
          for i in (0, 1)]
assert slopes[1] > slopes[0] > pole_rates[0]       # faster than an exponential

# --- Worked example: free-energy errors per atom, both spins
w_matched, w_equal = w_gauss(sigma), w_gauss(kT)
ref_fd = grid_mean(w_fd, 600)
ref_g = grid_mean(w_matched, 600)
ref_eq = grid_mean(w_equal, 1000)
table = []
for n in (40, 60, 80, 100, 120):
    s = n * a / hv
    err_fd = float(2 * (grid_mean(w_fd, n) - ref_fd))
    err_g = float(2 * (grid_mean(w_matched, n) - ref_g))
    err_eq = float(2 * (grid_mean(w_equal, n) - ref_eq))
    law_fd = step_error(n) * kernel_fd(s)
    law_g = step_error(n) * kernel_gauss(s, sigma)
    law_eq = step_error(n) * kernel_gauss(s, kT)
    y, exponent, fluct = saddle(n, sigma)
    sad_g = (step_error(n) * np.sqrt(1 + (y / (2 * t)) ** 2)
             * fluct * np.exp(exponent))
    assert abs(err_fd / law_fd - 1) < 0.03     # curvature and second image
    assert abs(err_g / sad_g - 1) < 0.02       # next order of the saddle
    assert err_g < err_fd < err_eq
    table.append((n, err_fd, law_fd, err_g, law_g, sad_g, err_eq, law_eq, y))
assert abs(table[0][3] / table[0][4] - 1) < 0.05
assert table[-1][3] / table[-1][4] > 2
assert abs(table[2][6] / table[2][7] - 1) < 0.05

# --- Step occupation: algebraic error, all images summed
n_step = 80
levels = -2 * t * np.cos(2 * np.pi * np.arange(n_step) / n_step)
err_step = 2 * np.minimum(levels, 0).sum() / n_step + 4 * t / np.pi
law_step = step_error(n_step) * np.pi**2 / 6
assert abs(err_step / law_step - 1) < 2e-3

# --- Band energy without the entropy term: same exponent, larger error
err_band = float(2 * (grid_mean(lambda x: x * f_fd(x), 80)
                      - grid_mean(lambda x: x * f_fd(x), 600)))
ratio_band = err_band / table[2][1]
ratio_law = np.pi * kT * 80 * a / hv
assert abs(ratio_band / ratio_law - 1) < 0.02


# --- Fixed electron number at general filling (one spin)
def free_energy(n, filling):
    eps = -2 * t * np.cos(2 * np.pi * np.arange(n) / n)

    def count(mu):
        return np.mean(0.5 * (1 - np.tanh((eps - mu) / (2 * kT)))) - filling
    mu = brentq(count, -2 * t, 2 * t, xtol=1e-14)
    return np.mean(-kT * np.logaddexp(0, -(eps - mu) / kT)) + mu * filling, mu


f_ref, mu_ref = free_energy(2000, 0.3)
err_fixed = free_energy(60, 0.3)[0] - f_ref
err_omega = float(grid_mean(w_fd, 60, mu_ref) - grid_mean(w_fd, 600, mu_ref))
assert abs(err_fixed / err_omega - 1) < 0.03       # second order in density error

# --- Smearing bias of the converged free energy
dos = 2 / (np.pi * 2 * t)
bias_fd = float(2 * ref_fd) + 4 * t / np.pi
bias_g = float(2 * ref_g) + 4 * t / np.pi
bias_law = -np.pi**2 / 6 * kT**2 * dos
assert abs(bias_fd / bias_law - 1) < 0.03 and abs(bias_g / bias_law - 1) < 0.03

# --- A gap 2*Delta from a staggered potential, by diagonalizing rings
Delta = 0.2


def ring_free_energy(n):
    ham = np.diag(Delta * (-1.0) ** np.arange(n))
    for j in range(n):
        ham[j, (j + 1) % n] -= t
        ham[(j + 1) % n, j] -= t
    return 2 * np.mean(-kT * np.logaddexp(0, -np.linalg.eigvalsh(ham) / kT))


err_gap = ring_free_energy(40) - ring_free_energy(400)
omega_n = (2 * np.arange(200) + 1) * np.pi * kT
kappa_n = np.arcsinh(np.sqrt(omega_n**2 + Delta**2) / (2 * t))
law_gap = sum(8 * kT / (40 * m) * np.exp(-40 * m * kappa_n).sum() for m in range(1, 6))
assert abs(err_gap / law_gap - 1) < 1e-6

# --- Where the linear-band laws for Gaussian (sigma = kT) and Fermi-Dirac cross
cross = brentq(lambda u: np.log(np.pi * u / np.sinh(np.pi * u)) + u * u / 4, 5, 20)

print(f"spacing a = {a} nm, hopping t = {t} eV, kT = {kT} eV")
print(f"hbar v_F = {hv:.3f} eV nm, v_F = {speed:.3e} m/s")
print(f"electronic temperature at this kT = {kT / kB:.0f} K")
print(f"variance-matched Gaussian width sigma = {sigma:.4f} eV")
print(f"Fermi-Dirac decay length hbar v_F/(pi kT) = {hv / (np.pi * kT):.3f} nm")
print(f"Gaussian length 2 hbar v_F/sigma = {2 * hv / sigma:.3f} nm")
print("Free-energy errors, meV per atom (both spins), Fermi-Dirac:")
print("  N   L/nm   k-sum       sinh law")
for r in table:
    print(f"{r[0]:4d} {r[0] * a:5.1f}  {1e3 * r[1]:.4e}  {1e3 * r[2]:.4e}")
print("Same, Gaussian with matched variance (y = saddle energy, eV):")
print("  N   k-sum       Gauss law   saddle      y")
for r in table:
    print(f"{r[0]:4d}  {1e3 * r[3]:.4e}  {1e3 * r[4]:.4e}  {1e3 * r[5]:.4e}  {r[8]:.3f}")
print("Same, Gaussian with sigma = kT:")
print("  N   k-sum       Gauss law")
for r in table:
    print(f"{r[0]:4d}  {1e3 * r[6]:.4e}  {1e3 * r[7]:.4e}")
print(f"sigma = kT: linear-band laws cross at L = {cross * hv / kT:.1f} nm")
print(f"  kernel factor there = {np.exp(-cross**2 / 4):.2e}")
print(f"step occupation, N=80: k-sum {1e3 * err_step:.4f}, "
      f"law {1e3 * law_step:.4f} meV/atom")
print("Density decay rate per cell, Fermi-Dirac (measured, pole):")
print(f"  full f: {rates[0]:.6f}, {pole_rates[0]:.6f}")
print(f"  nearest poles removed: {rates[1]:.6f}, {pole_rates[1]:.6f}")
print(f"  linear-band rate pi kT a/(hbar v_F) = {np.pi * kT * a / hv:.6f}")
print("Gaussian density coefficient: ln(pi N |c|), saddle exponent, Gauss law")
for n, actual, exponent, law in far_rows:
    print(f"  N={n}: {actual:.2f}, {exponent:.2f}, {law:.2f}")
print(f"band-energy/free-energy error, N=80: {ratio_band:.3f}, law {ratio_law:.3f}")
print("Filling 0.3 per spin, N=60, error in meV per atom and spin:")
print(f"  fixed number {1e3 * err_fixed:.5e}, fixed mu {1e3 * err_omega:.5e}")
print(f"smearing bias, meV/atom: Fermi-Dirac {1e3 * bias_fd:.3f}, "
      f"Gaussian {1e3 * bias_g:.3f}")
print(f"  leading formula {1e3 * bias_law:.3f} meV/atom")
print(f"decay length at 300 K = {hv / (np.pi * kB * 300):.2f} nm")
print(f"gap 2*Delta = {2 * Delta:.1f} eV, kT as in first line: decay length = {a / kappa_n[0]:.3f} nm")
print(f"  N=40 error: rings {1e3 * err_gap:.5f}, poles {1e3 * law_gap:.5f} meV/atom")
print("tests ok")
```

Output:

```
spacing a = 0.25 nm, hopping t = 1.5 eV, kT = 0.1 eV
hbar v_F = 0.750 eV nm, v_F = 1.139e+06 m/s
electronic temperature at this kT = 1160 K
variance-matched Gaussian width sigma = 0.2565 eV
Fermi-Dirac decay length hbar v_F/(pi kT) = 2.387 nm
Gaussian length 2 hbar v_F/sigma = 5.848 nm
Free-energy errors, meV per atom (both spins), Fermi-Dirac:
  N   L/nm   k-sum       sinh law
  40  10.0  3.0806e-01  3.0336e-01
  60  15.0  2.5209e-02  2.4899e-02
  80  20.0  2.3352e-03  2.2997e-03
 100  25.0  2.3091e-04  2.2655e-04
 120  30.0  2.3786e-05  2.3249e-05
Same, Gaussian with matched variance (y = saddle energy, eV):
  N   k-sum       Gauss law   saddle      y
  40  1.3119e-01  1.2820e-01  1.3086e-01  0.434
  60  1.6326e-03  1.4729e-03  1.6292e-03  0.643
  80  6.7555e-06  4.9633e-06  6.7425e-06  0.844
 100  9.0178e-09  4.4097e-09  9.0011e-09  1.037
 120  4.0177e-12  9.8514e-13  4.0105e-12  1.219
Same, Gaussian with sigma = kT:
  N   k-sum       Gauss law
  40  1.6382e+00  1.5307e+00
  60  3.9560e-01  3.9033e-01
  80  1.0116e-01  1.0087e-01
 100  2.3828e-02  2.3750e-02
 120  4.8888e-03  4.8584e-03
sigma = kT: linear-band laws cross at L = 82.7 nm
  kernel factor there = 6.20e-14
step occupation, N=80: k-sum 0.9818, law 0.9817 meV/atom
Density decay rate per cell, Fermi-Dirac (measured, pole):
  full f: 0.104529, 0.104529
  nearest poles removed: 0.309208, 0.309208
  linear-band rate pi kT a/(hbar v_F) = 0.104720
Gaussian density coefficient: ln(pi N |c|), saddle exponent, Gauss law
  N=101: -17.96, -17.91, -18.64
  N=201: -65.31, -65.19, -73.84
  N=401: -216.97, -216.77, -293.90
band-energy/free-energy error, N=80: 8.333, law 8.378
Filling 0.3 per spin, N=60, error in meV per atom and spin:
  fixed number 2.67962e-03, fixed mu 2.67673e-03
smearing bias, meV/atom: Fermi-Dirac -3.495, Gaussian -3.494
  leading formula -3.491 meV/atom
decay length at 300 K = 9.23 nm
gap 2*Delta = 0.4 eV, kT as in first line: decay length = 2.019 nm
  N=40 error: rings 0.14182, poles 0.14182 meV/atom
tests ok
```
